**Thermionic contact resistivity: Fermi-Dirac against Boltzmann**

The program tests \(\rho_{FD}=k_B/[qA^*T\ln(1+e^{-\phi/k_BT})]\), where \(\phi\) is the conduction-band crest minus the Fermi level, \(A^*\) the Richardson constant, \(q\) the elementary charge and \(T\) the temperature. It integrates the current over three-dimensional k-space, differentiates it numerically in bias, and asserts agreement with the Fermi-Dirac and Boltzmann formulas within 2 parts in a million for barriers of 0, 4 and −2 \(k_BT\), including cases where the crest moves with bias. It also asserts the zero-barrier ratio \(\ln 2\), the small-correction expansion at 4 \(k_BT\), and agreement within 0.1% with a count of transverse modes in the degenerate limit. Further assertions check the step-transmission formula and the WKB exponent. For n-type Si(100) at 300 K the output gives a zero-barrier resistivity of 1.68e-9 Ω cm², against 1.16e-9 Ω cm² with Boltzmann statistics. The printed estimates of reflection, tunnelling and image-force lowering show that these neglected effects can exceed the statistical correction.

## Program and output

```python
"""Thermionic specific contact resistivity with Fermi-Dirac statistics.

Result under test:
    rho_FD = k / (q A T ln(1 + exp(-phi/kT)))
    rho_B  = k exp(phi/kT) / (q A T),   rho_B/rho_FD = ln 2 at phi = 0
phi : conduction-band crest minus equilibrium Fermi level
A   : Richardson constant 4 pi q k^2 m_A / h^3
m_A : sum over valleys of sqrt(product of the two transverse masses)
Energies are in joule and all other quantities in SI inside the program.
The formula is compared with a k-space integral of the current.
"""
import numpy as np
from scipy.constants import e as q, k as kB, h, hbar, m_e, epsilon_0, pi
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

T = 300.0
kT = kB * T
m_l, m_t = 0.92 * m_e, 0.19 * m_e       # rough silicon valley masses
eps = 11.7 * epsilon_0                  # rough silicon permittivity
# (number of valleys, normal mass, two transverse masses) for Si(100)
valleys = [(2, m_l, m_t, m_t), (4, m_t, m_l, m_t)]
m_A = sum(g * np.sqrt(my * mz) for g, mx, my, mz in valleys)


def richardson(mass):
    return 4 * pi * q * kB**2 * mass / h**3


def rho_fd(phi, temp=T, mass=m_A):
    log_term = np.logaddexp(0.0, -phi / (kB * temp))
    return kB / (q * richardson(mass) * temp * log_term)


def rho_boltzmann(phi, temp=T, mass=m_A):
    return kB * np.exp(phi / (kB * temp)) / (q * richardson(mass) * temp)


# ---- current from its definition: sum of q v_x f over k-space ----
nodes, weights = np.polynomial.legendre.leggauss(80)


def one_way_current(mu, crest, fermi=True):
    """mu and crest are measured from the bulk band edge."""
    total = 0.0
    for g, mx, my, mz in valleys:
        lo = np.sqrt(2 * mx * crest) / hbar
        hi = np.sqrt(2 * mx * (crest + 45 * kT)) / hbar
        kx = 0.5 * (hi - lo) * nodes + 0.5 * (hi + lo)
        wx = 0.5 * (hi - lo) * weights
        ky = np.linspace(-1, 1, 81) * np.sqrt(2 * my * 45 * kT) / hbar
        kz = np.linspace(-1, 1, 81) * np.sqrt(2 * mz * 45 * kT) / hbar
        energy = hbar**2 / 2 * (kx[:, None, None]**2 / mx
                                + ky[None, :, None]**2 / my
                                + kz[None, None, :]**2 / mz)
        arg = (mu - energy) / kT
        occupation = expit(arg) if fermi else np.exp(arg)
        transverse = occupation.sum(axis=(1, 2))
        cell = (ky[1] - ky[0]) * (kz[1] - kz[0])
        total += g * 2 * q / (2 * pi)**3 * cell * np.sum(
            wx * hbar * kx / mx * transverse)
    return total


def rho_kspace(phi, crest, crest_shift=0.0, fermi=True):
    """Numerical dV/dJ; the crest moves by crest_shift*q*V with bias."""
    mu = crest - phi
    volt = 1e-3 * kT / q

    def net(v):
        top = crest + crest_shift * q * v
        return (one_way_current(mu + q * v, top, fermi)
                - one_way_current(mu, top, fermi))
    return 2 * volt / (net(volt) - net(-volt))


for phi_r, crest_r, shift in [(0, 0, 0), (0, 3, 0.5), (4, 5, 1), (-2, 1, 0.5)]:
    phi, crest = phi_r * kT, crest_r * kT
    assert abs(rho_kspace(phi, crest, shift) / rho_fd(phi) - 1) < 2e-6
    direct_b = rho_kspace(phi, crest, shift, fermi=False)
    assert abs(direct_b / rho_boltzmann(phi) - 1) < 2e-6

direct_fd0 = rho_kspace(0.0, 0.0)
direct_ratio = rho_kspace(0.0, 0.0, fermi=False) / direct_fd0
assert abs(direct_ratio - np.log(2)) < 2e-6
# small-x expansion of the ratio, tested on the k-space integrals
x = np.exp(-4.0)
ratio4 = (rho_kspace(4 * kT, 5 * kT, fermi=False)
          / rho_kspace(4 * kT, 5 * kT))
assert abs(ratio4 - (1 - x / 2 + x**2 / 3)) < 5e-6

# ---- degenerate limit: count transverse modes in a periodic box ----
depth, box = 0.1 * q, 4e-6
# the heavy mass has the largest wave number; keep a 10% margin
n_edge = int(1.1 * box * np.sqrt(2 * m_l * depth) / (2 * pi * hbar))
n = np.arange(-n_edge, n_edge + 1)
k_box = 2 * pi * n / box
e_trans = hbar**2 / 2 * (k_box[:, None]**2 / m_l + k_box[None, :]**2 / m_t)
assert e_trans[0, :].min() > depth and e_trans[:, 0].min() > depth
g_modes = 2 * q**2 / h * np.count_nonzero(e_trans < depth) / box**2
mass_pair = np.sqrt(m_l * m_t)
g_limit = q**2 * mass_pair * depth / (2 * pi**2 * hbar**3)
assert abs(g_modes / g_limit - 1) < 1e-3   # finite box: edge error
assert abs(g_modes * rho_fd(-depth, 4.0, mass_pair) - 1) < 1e-3


# ---- donor density that puts the bulk Fermi level at the band edge ----
def electron_density(eta, temp):
    m_dos = (m_l * m_t**2)**(1 / 3)
    n_c = 6 * 2 * (2 * pi * m_dos * kB * temp / h**2)**1.5
    integral = quad(lambda s: 2 * s**2 * expit(eta - s**2), 0, 8)[0]
    return n_c * 2 / np.sqrt(pi) * integral


donors = electron_density(0.0, T)
eta400 = brentq(lambda y: electron_density(y, 400.0) / donors - 1, -5, 5)
phi400 = -eta400 * kB * 400.0


# ---- quantum reflection at an abrupt step, free-electron metal ----
def step_transmission(v_s, v_m):
    return 4 * v_s * v_m / (v_s + v_m)**2


# check by matching the wave and its mass-weighted slope
v1, v2 = 2.0, 7.0
r, t = np.linalg.solve([[1, -1], [-v1, -v2]], [-1, -v1])
assert abs(step_transmission(v1, v2) - (1 - r**2)) < 1e-12

metal_fermi = 8.0 * q
k_side = 0.85 * 2 * pi / 0.543e-9
passed = 0.0
group_trans = []
for (g, mx, my, mz), k_par in zip(valleys, (0.0, k_side)):
    e_normal = metal_fermi - (hbar * k_par)**2 / (2 * m_e)
    assert e_normal > 0
    v_m = np.sqrt(2 * e_normal / m_e)
    top = quad(lambda s: 2 * s * expit(-s**2) * step_transmission(
        s * np.sqrt(2 * kT / mx), v_m), 0, 7)[0]
    mean_t = top / np.log(2)
    group_trans.append(mean_t)
    passed += g * np.sqrt(my * mz) / m_A * mean_t


# ---- WKB tunnelling through a parabolic depletion barrier ----
def depletion_width(phi):
    return np.sqrt(2 * eps * phi / (q**2 * donors))


def wkb_exponent(energy, phi, mass):
    u = energy / phi
    root = np.sqrt(1 - u)
    shape = root - u * np.log((1 + root) / np.sqrt(u))
    return depletion_width(phi) * np.sqrt(2 * mass * phi) / hbar * shape


phi_test, e_test = 0.1 * q, 0.03 * q
w_test = depletion_width(phi_test)
x_turn = w_test * (1 - np.sqrt(e_test / phi_test))
action = quad(lambda y: np.sqrt(2 * m_t * max(
    phi_test * (1 - y * x_turn / w_test)**2 - e_test, 0.0)) / hbar * x_turn,
    0, 1)[0]
assert abs(2 * action / wkb_exponent(e_test, phi_test, m_t) - 1) < 1e-5
E00 = q * hbar / 2 * np.sqrt(donors / (m_t * eps))
assert abs(wkb_exponent(1e-12 * phi_test, phi_test, m_t)
           * E00 / phi_test - 1) < 1e-8


def tunnel_gain(phi):
    """Conductance with tunnelling divided by thermionic conductance."""
    thermionic = np.log1p(np.exp(-phi / kT))
    below = 0.0
    for g, mx, my, mz in valleys:
        part = quad(lambda u: phi / kT * expit(-u * phi / kT) * np.exp(
            -wkb_exponent(u * phi, phi, mx)), 0, 1)[0]
        below += g * np.sqrt(my * mz) / m_A * part
    return 1 + below / thermionic


phi_1pct = brentq(lambda p: rho_boltzmann(p * q) / rho_fd(p * q) - 0.99,
                  0.01, 0.3) * q
field = 2 * phi_test / (q * w_test)
lowering = np.sqrt(q * field / (4 * pi * eps))
mobility = 100e-4                        # rough, heavily doped n-Si
thickness = rho_fd(0.0) * q * donors * mobility
cm2 = 1e4

print(f"Temperature: {T:.0f} K;  kT = {kT/q:.5f} eV")
print(f"Valley masses m_l, m_t: {m_l/m_e:.2f}, {m_t/m_e:.2f} m_e")
print(f"Summed emission mass m_A: {m_A/m_e:.4f} m_e")
print(f"Richardson constant A: {richardson(m_A)/1e4:.2f} A/(cm2 K2)")
print(f"Donor density for flat band at phi=0: {donors/1e6:.3e} cm^-3")
print(f"Zero barrier, Boltzmann: {rho_boltzmann(0.)*cm2:.4e} ohm cm2")
print(f"Zero barrier, Fermi-Dirac: {rho_fd(0.)*cm2:.4e} ohm cm2")
print(f"Zero barrier, k-space integral: {direct_fd0*cm2:.4e} ohm cm2")
print(f"Same, Fermi-Dirac, SI: {rho_fd(0.):.4e} ohm m2")
print(f"k-space ratio Boltzmann/Fermi: {direct_ratio:.6f} (no unit)")
print(f"ln 2 = {np.log(2):.6f};  1/ln 2 = {1/np.log(2):.6f} (no unit)")
print("phi (eV) | rho_B (ohm cm2) | rho_FD (ohm cm2) | rho_B/rho_FD")
for p in (-0.10, 0.0, 0.025, 0.05, 0.10, 0.30):
    b, f = rho_boltzmann(p * q), rho_fd(p * q)
    print(f"{p:7.3f}  | {b*cm2:.4e} | {f*cm2:.4e} | {b/f:.5f}")
print(f"Barrier where Boltzmann is 1% low: {phi_1pct/q:.4f} eV")
print(f"  the same barrier in units of kT: {phi_1pct/kT:.3f}")
area = (20e-9)**2
print(f"20 nm square contact, Boltzmann: {rho_boltzmann(0.)/area:.1f} ohm")
print(f"20 nm square contact, Fermi-Dirac: {rho_fd(0.)/area:.1f} ohm")
print("Neglected effects (estimates):")
print(f"Metal Fermi energy assumed: {metal_fermi/q:.1f} eV")
print(f"Mean step transmission, 2 valleys: {group_trans[0]:.3f} (no unit)")
print(f"Mean step transmission, 4 valleys: {group_trans[1]:.3f} (no unit)")
print(f"Mean step transmission, all: {passed:.3f} (no unit)")
print(f"Zero-barrier rho with reflection: {rho_fd(0.)/passed*cm2:.3e} ohm cm2")
print(f"Tunnelling energy E00 (mass m_t): {E00/q:.4f} eV")
for p in (0.05, 0.10, 0.30):
    print(f"phi={p:.2f} eV: depletion width {depletion_width(p*q)*1e9:.2f} nm, "
          f"conductance gain by tunnelling {tunnel_gain(p*q):.3g} x")
print(f"Peak field at phi=0.10 eV: {field/1e8:.3f} MV/cm")
print(f"Image-force lowering at that field: {lowering:.3f} eV")
print(f"400 K, same donors: lowest possible phi = {phi400/q:.4f} eV")
print(f"400 K, flat band, Fermi-Dirac: {rho_fd(phi400,400.)*cm2:.4e} ohm cm2")
ratio400 = rho_boltzmann(phi400, 400.) / rho_fd(phi400, 400.)
print(f"400 K, flat band, rho_B/rho_FD: {ratio400:.4f} (no unit)")
print(f"Rough mobility assumed: {mobility*1e4:.0f} cm2/(V s)")
print(f"Silicon thickness of equal resistance: {thickness*1e9:.2f} nm")
print("OK")
```

Output:

```
Temperature: 300 K;  kT = 0.02585 eV
Valley masses m_l, m_t: 0.92, 0.19 m_e
Summed emission mass m_A: 2.0524 m_e
Richardson constant A: 246.64 A/(cm2 K2)
Donor density for flat band at phi=0: 2.099e+19 cm^-3
Zero barrier, Boltzmann: 1.1646e-09 ohm cm2
Zero barrier, Fermi-Dirac: 1.6802e-09 ohm cm2
Zero barrier, k-space integral: 1.6802e-09 ohm cm2
Same, Fermi-Dirac, SI: 1.6802e-13 ohm m2
k-space ratio Boltzmann/Fermi: 0.693147 (no unit)
ln 2 = 0.693147;  1/ln 2 = 1.442695 (no unit)
phi (eV) | rho_B (ohm cm2) | rho_FD (ohm cm2) | rho_B/rho_FD
 -0.100  | 2.4337e-11 | 2.9948e-10 | 0.08126
  0.000  | 1.1646e-09 | 1.6802e-09 | 0.69315
  0.025  | 3.0632e-09 | 3.6143e-09 | 0.84752
  0.050  | 8.0566e-09 | 8.6258e-09 | 0.93401
  0.100  | 5.5733e-08 | 5.6314e-08 | 0.98970
  0.300  | 1.2763e-04 | 1.2763e-04 | 1.00000
Barrier where Boltzmann is 1% low: 0.1008 eV
  the same barrier in units of kT: 3.899
20 nm square contact, Boltzmann: 291.2 ohm
20 nm square contact, Fermi-Dirac: 420.1 ohm
Neglected effects (estimates):
Metal Fermi energy assumed: 8.0 eV
Mean step transmission, 2 valleys: 0.202 (no unit)
Mean step transmission, 4 valleys: 0.477 (no unit)
Mean step transmission, all: 0.426 (no unit)
Zero-barrier rho with reflection: 3.941e-09 ohm cm2
Tunnelling energy E00 (mass m_t): 0.0571 eV
phi=0.05 eV: depletion width 1.75 nm, conductance gain by tunnelling 3.74 x
phi=0.10 eV: depletion width 2.48 nm, conductance gain by tunnelling 13.3 x
phi=0.30 eV: depletion width 4.30 nm, conductance gain by tunnelling 1.55e+03 x
Peak field at phi=0.10 eV: 0.806 MV/cm
Image-force lowering at that field: 0.100 eV
400 K, same donors: lowest possible phi = 0.0181 eV
400 K, flat band, Fermi-Dirac: 1.8792e-09 ohm cm2
400 K, flat band, rho_B/rho_FD: 0.7855 (no unit)
Rough mobility assumed: 100 cm2/(V s)
Silicon thickness of equal resistance: 5.65 nm
OK
```
